Time-lag lifetime of a diffusion barrier: Cu through amorphous Ta-Si-N

I want the time at which a barrier of thickness h has let through a prescribed dose of copper, and I want to know in which direction the time-lag formula errs.

1. Premises and conventions

I treat the barrier as a uniform slab, 0 < x < h, at fixed temperature. Copper enters at x = 0 and leaves at x = h. C(x,t) is the number of mobile Cu atoms per volume. I assume:

(a) Fick's law with a constant diffusivity D, and no drift, trapping or reaction inside the slab, so that ∂C/∂t = D ∂²C/∂x².
(b) An initially clean barrier: C(x,0) = 0.
(c) A copper reservoir that holds C(0,t) = C₀ for t > 0.
(d) A perfect sink behind the barrier: C(h,t) = 0.

The outgoing flux is J(t) = −D ∂C/∂x at x = h. The permeated dose per area is Q(t) = ∫₀ᵗ J dt′. I define failure as the moment t_c at which Q(t_c) = Q_c, with Q_c > 0 prescribed.

2. An identity for the dose

I multiply the diffusion equation by x and integrate over the slab. With M(t) = ∫₀ʰ x C dx, two integrations by parts give

dM/dt = D [x ∂C/∂x − C]₀ʰ = D h (∂C/∂x at x = h) + D C₀ = −h J + D C₀.

The term −C contributes +C₀ because C vanishes at h and equals C₀ at 0. Since M(0) = 0, integrating over time gives

Q(t) = D C₀ t/h − M(t)/h.   (1)

The first term is the dose that the steady flux D C₀/h would have delivered from the start. The second is the shortfall caused by filling the slab.

3. The asymptote and the lag

The steady profile obeys ∂²C/∂x² = 0 with the same end values, so it is C₀(1 − x/h). Its moment is

∫₀ʰ x C₀(1 − x/h) dx = C₀(h²/2 − h²/3) = C₀h²/6.

To see how M approaches this value, I write u = C₀(1 − x/h) − C. This u obeys the diffusion equation, vanishes at both faces for t > 0 and starts as C₀(1 − x/h). I expand it in sin(nπx/h), n = 1, 2, 3, … The coefficients are

(2/h) ∫₀ʰ C₀(1 − x/h) sin(nπx/h) dx = 2C₀/(nπ),

and each mode decays as exp(−n²π²Dt/h²). The moment of a mode is

∫₀ʰ x sin(nπx/h) dx = (−1)ⁿ⁺¹ h²/(nπ).

Therefore M = C₀h²/6 − C₀h² ε, where, with the scaled time τ = Dt/h²,

ε(τ) = (2/π²) Σ (−1)ⁿ⁺¹ exp(−n²π²τ)/n², summed over n ≥ 1.

Inserting this in (1) gives

Q(t) = (D C₀/h)(t − (h²/D)/6) + C₀h ε(τ).   (2)

As t → ∞, ε → 0. The dose then approaches a straight line that cuts the time axis at the lag

t_lag = (h²/D)/6.

4. From the asymptote to the failure time

I scale the dose as q = Q/(C₀h) and q_c = Q_c/(C₀h). Equation (2) becomes

q(τ) = τ − 1/6 + ε(τ).   (3)

First I check that failure happens once. By the strong maximum principle, C > 0 inside the slab for t > 0. Since C vanishes at x = h, Hopf's boundary-point lemma gives ∂C/∂x < 0 there, so J > 0. The dose therefore rises strictly from zero, and by (2) it grows without limit. It crosses Q_c at one time t_c, with τ_c = Dt_c/h².

Setting q(τ_c) = q_c in (3) gives

τ_c = q_c + 1/6 − ε(τ_c).   (4)

Next I bound ε. For τ > 0 the terms of its series alternate in sign and shrink in magnitude with n, so the sum lies between zero and its first term:

0 < ε(τ) < (2/π²) exp(−π²τ).

I still need a lower bound on τ_c that does not contain τ_c itself. Because C > 0 inside the slab, M > 0, and (1) gives q < τ. Hence τ_c > q_c. Combining this with (4) and restoring units, I obtain for every Q_c > 0

Q_c h/(D C₀) < t_c < (h²/D)/6 + Q_c h/(D C₀).   (5)

The upper end is the time-lag lifetime

t_a = (h²/D)/6 + Q_c h/(D C₀),   (6)

and its excess over the failure time obeys

0 < t_a − t_c < (h²/D)(2/π²) exp(−π²Q_c/(C₀h)).   (7)

So t_a errs on the late side, and the error bound falls exponentially with the ratio of the permitted dose to C₀h. In the opposite limit, Q_c → 0, the failure time t_c tends to zero because Q rises continuously from zero, whereas t_a tends to (h²/D)/6. The lag is thus an intercept of the asymptote and not a period without permeation. For a small dose I must solve (3) with ε kept.

The two terms of (6) scale differently with thickness at fixed D, C₀ and Q_c: the lag grows as h² and the dose term as h. Their ratio, lag to dose term, is C₀h/(6Q_c).

5. Columnar grains in type A kinetics

To place the boundary-free barrier in the wider result, I take square columns of pitch d, separated by boundary slabs of width δ that run straight through the film. The boundary fraction of the cross-section is

g = 1 − (1 − δ/d)² = 2δ/d − (δ/d)².

Type A kinetics enters as the premise that lateral exchange keeps the boundary concentration at s times the lattice concentration c at each depth, with constant s. A slice then holds S c atoms per volume and carries the flux −K ∂c/∂x, where

S = 1 − g + g s,
K = (1 − g) D_l + g s D_gb.

Here D_l and D_gb are the lattice and boundary diffusivities. Conservation gives S ∂c/∂t = K ∂²c/∂x². This is the problem already solved, with D replaced by K/S and the entrance concentration by S C₀, where C₀ now denotes the lattice value at x = 0. Equation (6) becomes

t_a = (S h²/K)/6 + Q_c h/(K C₀).   (8)

Segregation enters the two terms differently: S counts the atoms needed to fill the film, and K alone fixes the steady flux.

If g ≪ 1 and g s ≪ 1, then S ≈ 1, g ≈ 2δ/d and

K ≈ D_l + (2sδ/d) D_gb.

Under these two conditions a single diffusivity D = D_l + (2sδ/d) D_gb serves in both terms of (6). Without boundaries g = 0, so S = 1 and K = D_l, and (6) holds with D = D_l.

6. Illustration: a boundary-free Ta-Si-N barrier

I model the amorphous Ta-Si-N film as a slab without boundaries. All four inputs are assumed parameters of this model: thickness h = 10 nm, copper diffusivity D = 10⁻¹⁸ cm²/s, entrance concentration C₀ = 10¹⁹ cm⁻³ and failure dose Q_c = 5 × 10¹² cm⁻².

The scaled dose is q_c = Q_c/(C₀h) = 0.500. The two parts of the lifetime are

(h²/D)/6 = 1.67 × 10⁵ s,
Q_c h/(D C₀) = 5.00 × 10⁵ s.

Their sum is t_a = 6.6667 × 10⁵ s. By (7), the failure time precedes this by less than 1460 s. Solving (3) numerically with the series kept gives t_c = 6.6638 × 10⁵ s, which is 282 s earlier than t_a and inside the bound.

For this model barrier the time-lag lifetime is therefore 6.67 × 10⁵ s, of which the lag supplies 25.0 percent.